# Tunnelling through one trap: the central peak and the halved exponent

## A trap in the middle

A rectangular barrier of height $V$ and width $d$ separates two identical electrodes. An electron of mass $m$ arrives with energy $E<V$, measured from the electrode band edge. One trap level sits at the mid-plane, at the same energy $E$. Atomic units are used in the algebra, so $\hbar=1$. The wave number in the electrodes and the decay constant in the barrier are

$$k=\sqrt{2mE},\qquad \kappa=\sqrt{2m(V-E)} .$$

The trapped state leaks towards both faces. Its amplitude falls as $e^{-\kappa s}$ at distance $s$, so its probability density at either face, where $s=d/2$, carries the factor $e^{-2\kappa d/2}=e^{-\kappa d}$. The rate of passing between trap and electrode is therefore $\Gamma=\Gamma_0e^{-\kappa d}$ on each side, with a prefactor $\Gamma_0$ still to be found.

Let the left electrode be full and the right one empty at energy $E$, and let the trap hold at most one electron, of one spin. If $p$ is the probability that it is occupied, filling and emptying balance when $\Gamma(1-p)=\Gamma p$. Hence $p=1/2$, and the rate of transfer is

$$R=\Gamma p=\tfrac12\Gamma_0e^{-\kappa d}.$$

A direct crossing has to carry the amplitude over the full width, so its probability falls as $e^{-2\kappa d}$. The trap splits the path into two hops. Since the hops happen one after the other, their waiting times add, and their small probabilities are not multiplied. That is the origin of the halved exponent. It remains to find $\Gamma_0$, to move the trap, and to see which assumptions matter.

## The width of the level

For a trap that can be solved in full, take an attractive delta well of strength $g$ at distance $x$ from the left face. Deep inside a thick barrier its bound state is

$$\varphi(x')=\sqrt{\kappa}\,e^{-\kappa|x'-x|},\qquad \int|\varphi|^2dx'=1 .$$

Integrating the Schrödinger equation across the well gives a jump of slope $-2mg\varphi(x)$. The exponential has a jump $-2\kappa\varphi(x)$, so $g=\kappa/m$.

Now let the tail meet a face. With $s$ measured outwards from that face, the wave inside, relative to the arriving tail, is $e^{-\kappa s}+\rho e^{\kappa s}$, and outside it is the outgoing wave $te^{iks}$. Continuity of value and slope at $s=0$ gives

$$1+\rho=t,\qquad -\kappa(1-\rho)=ikt .$$

Putting $\rho=t-1$ into the second equation gives $-\kappa(2-t)=ikt$, so

$$t=\frac{2\kappa}{\kappa-ik},\qquad |t|^2=\frac{4\kappa^2}{k^2+\kappa^2}.$$

The arriving density at the left face is $\kappa e^{-2\kappa x}$. The escaping probability per unit time is this density times $|t|^2$ times the speed $k/m$:

$$\Gamma_L=\Gamma_0e^{-2\kappa x},\qquad \Gamma_R=\Gamma_0e^{-2\kappa(d-x)},\qquad
\Gamma_0=\frac{4k\kappa^3}{m(k^2+\kappa^2)} .$$

The reflected part $\rho e^{\kappa s}$ shifts the level and alters the widths by small terms of relative order $e^{-2\kappa x}$ and $e^{-2\kappa(d-x)}$, up to algebraic factors. The formulas thus need $\kappa x\gg1$ and $\kappa(d-x)\gg1$, and also a level shift much smaller than $E$, since $k$ depends on the energy. A trap touching an electrode is outside their range.

As a limit, let $E\to0$ in a barrier thick enough to keep the shift small beside $E$. Then $k\to0$ and $\Gamma_0\to4k\kappa/m$, which vanishes because the outgoing electron has no speed.

## Moving the trap

For a general position the balance is $\Gamma_L(1-p)=\Gamma_Rp$. Therefore

$$p=\frac{\Gamma_L}{\Gamma_L+\Gamma_R},\qquad R=\Gamma_Rp=\frac{\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R},\qquad
\frac1R=\frac1{\Gamma_L}+\frac1{\Gamma_R}.$$

The last form adds two mean waiting times. Inserting the widths and taking out the common factor $e^{\kappa d}$,

$$\frac1R=\frac{e^{\kappa d}}{\Gamma_0}\left[e^{2\kappa(x-d/2)}+e^{-2\kappa(x-d/2)}\right],$$

$$\boxed{R(x)=\frac{\Gamma_0e^{-\kappa d}}{2\cosh[2\kappa(x-d/2)]}} .$$

The hyperbolic cosine has its single minimum, 1, at zero argument. The rate therefore has a single maximum, at $x=d/2$, of height $\tfrac12\Gamma_0e^{-\kappa d}$.

Away from the centre, where $\kappa|x-d/2|\gg1$, one exponential dominates. For a trap nearer the left face $R\simeq\Gamma_R$: it fills quickly and waits to empty. Nearer the right face $R\simeq\Gamma_L$: it empties quickly and waits to be filled. The longer hop is the bottleneck, and the central position makes the longer hop as short as possible.

The rate is half its maximum when $\cosh[2\kappa(x-d/2)]=2$. The full width at half maximum in position is therefore $\operatorname{arcosh}(2)/\kappa$, independent of the barrier width.

## Direct tunnelling

For comparison, remove the trap. At the left face the incoming wave has amplitude 1, the reflected wave $r$, and the decaying wave in the barrier $b$:

$$1+r=b,\qquad ik(1-r)=-\kappa b .$$

With $r=b-1$ this becomes $ik(2-b)=-\kappa b$, so $b=2ik/(ik-\kappa)$ and $|b|^2=4k^2/(k^2+\kappa^2)$. The wave decays by $e^{-\kappa d}$ and leaves with the factor $|t|^2$ found above. The electrodes have equal speeds, so

$$T_{\rm dir}\simeq|b|^2|t|^2e^{-2\kappa d}=\frac{16k^2\kappa^2}{(k^2+\kappa^2)^2}e^{-2\kappa d}.$$

Repeated reflections inside the barrier are neglected, which is the leading order for $\kappa d\gg1$. $R$ is a rate and $T_{\rm dir}$ a probability, so their sizes cannot be compared directly. Their dependence on thickness can: at fixed $E$, with the trap kept at the centre,

$$-\frac{d\ln R}{dd}=\kappa,\qquad -\frac{d\ln T_{\rm dir}}{dd}=2\kappa .$$

## Does coherence change the answer?

The balance equation treats the hops as separate events. A fully coherent electron can be treated by writing its wave as $\psi=\psi_{\rm in}+c\varphi$, where $\psi_{\rm in}$ is the incoming solution without the trap. Projecting the Schrödinger equation on $\varphi$, and allowing for the leakage $\Gamma=\Gamma_L+\Gamma_R$, gives to leading order

$$(\epsilon-E+i\Gamma/2)\,c=-g\,\varphi(x)\psi_{\rm in}(x),$$

where $\epsilon$ is the electron energy and $E$ the level. Here $|\varphi(x)|^2=\kappa$ and $|\psi_{\rm in}(x)|^2=|b|^2e^{-2\kappa x}$. The squared right side, divided by the incident flux $k/m$, is

$$\frac mk\,\frac{\kappa^2}{m^2}\,\kappa\,\frac{4k^2}{k^2+\kappa^2}\,e^{-2\kappa x}=\Gamma_L .$$

The transmitted flux is $\Gamma_R|c|^2$, so

$$T(\epsilon)=\frac{\Gamma_L\Gamma_R}{(\epsilon-E)^2+\Gamma^2/4}.$$

A filled one-dimensional channel of one spin delivers $d\epsilon/2\pi$ electrons per unit time in the energy interval $d\epsilon$. The integral of $1/[(\epsilon-E)^2+\Gamma^2/4]$ is $2\pi/\Gamma$, hence

$$\int T(\epsilon)\frac{d\epsilon}{2\pi}=\frac{\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R}=R .$$

The coherent and sequential rates agree when the filled window covers the narrow resonance. At resonance a centred trap has $T=4\Gamma_L\Gamma_R/\Gamma^2=1$, with no exponential in it. The factor $e^{-\kappa d}$ enters through the width of the resonance, so the halved exponent belongs to the energy-integrated rate.

## A 3 nm barrier

Take $d=3.0$ nm, $V=1.90$ eV, $E=0.10$ eV and $m=0.30$ electron masses. These give $k=0.887$ nm$^{-1}$ and $\kappa=3.765$ nm$^{-1}$. The exponents are

$$\kappa d=3.7647\times3.0=11.29,\qquad 2\kappa d=22.59 .$$

Since $\kappa^2/m=2(V-E)$, the prefactor can be written with energies alone:

$$\Gamma_0=8(V-E)\frac{\sqrt{E(V-E)}}{V}=14.4\times\frac{0.4243}{1.90}=3.22\ \text{eV}.$$

With $e^{-\kappa d}=1.24\times10^{-5}$, each width at the centre is $4.00\times10^{-5}$ eV. Half of this, divided by $\hbar$, is a rate of $3.04\times10^{10}$ s$^{-1}$. The peak lies at 1.50 nm (15.0 angstrom) from either face, and its full width in position is $1.317/3.765=0.35$ nm.

These numbers can be compared with a numerical solution that matches the wave and its slope at both faces and at the delta well, then integrates $T/2\pi$ over energies within 0.05 eV of the level. At the centre it gives $3.04\times10^{10}$ s$^{-1}$. At $x=0.35d$ it gives $2.02\times10^9$ s$^{-1}$, against $2.05\times10^9$ s$^{-1}$ from the formula, a difference of 1.7% relative to the formula. There the total width is about $1.2\times10^{-3}$ eV, and the Lorentzian tails outside the window hold $\Gamma/(0.05\pi\ \text{eV})\approx0.8\%$. The rest is the neglected level shift, about $-1.2\times10^{-3}$ eV: if the well strength is retuned to bring the resonance back to $E$, the difference falls to 0.7%.

The same solution, for widths of 3 and 4 nm, gives logarithmic slopes of $1.000\kappa$ for the centred trap and $2.000\kappa$ for direct tunnelling. The direct transmission at 3 nm is $1.2\times10^{-10}$.

## Unequal faces and two spins

Let the prefactors be $A$ on the left and $B$ on the right. Then

$$\frac1R=\frac{e^{2\kappa x}}A+\frac{e^{2\kappa(d-x)}}B .$$

The product of the two terms is $e^{2\kappa d}/(AB)$, whatever $x$ is. Two positive numbers of fixed product have the least sum when they are equal. Equating them gives $e^{4\kappa x-2\kappa d}=A/B$, and so

$$x_{\max}=\frac d2+\frac{\ln(A/B)}{4\kappa},\qquad R_{\max}=\frac{\sqrt{AB}}2e^{-\kappa d}.$$

The peak moves towards the face with the smaller prefactor, and the exponent remains $\kappa d$. For $A=B$ the earlier result returns. The formula needs $x_{\max}$ to lie well inside the barrier.

A bias of 0.20 V lowers the right band edge, so the electron leaves with kinetic energy 0.30 eV. If the barrier is still kept flat, the electron's larger exit speed makes $B>A$. The shift is $-0.030$ nm and the peak rate rises by a factor 1.25.

Spin gives a second case. If either spin may enter but the trap still holds one electron at most, the filling rate is $2\Gamma_L$ and the emptying rate $\Gamma_R$. Thus $A/B=2$, the shift is $\ln2/(4\kappa)=0.046$ nm, and the peak rises by $\sqrt2$. Both shifts are small beside the 0.35 nm width of the peak.

## Partly filled electrodes

Return to one spin, with occupations $f_L$ and $f_R$ at the level. The steady state is $\Gamma_L(f_L-p)+\Gamma_R(f_R-p)=0$. Solving for $p$ and inserting it in the current $\Gamma_L(f_L-p)$ gives

$$R=\frac{\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R}(f_L-f_R).$$

For a level midway between Fermi levels that differ by $U$, $f_R=1-f_L$ and $f_L=1/(1+e^{-U/2k_BT})$, so $f_L-f_R=\tanh(U/4k_BT)$. This tends to 1 when $U\gg4k_BT$ and to zero without bias. For $U=0.20$ eV it is 0.96 at 300 K and 0.86 at 450 K. If the fillings at the level are held fixed, they do not move the peak.

## A trap in three dimensions

A point defect emits into all transverse directions, unlike the one-dimensional well. For a short-range trap with an isotropic state, the tail is $\sqrt{\kappa/2\pi}\,e^{-\kappa r}/r$. Split it into plane waves of transverse wave number $k_\parallel$. The function $e^{-\kappa r}/r$ solves $(\nabla^2-\kappa^2)G=-4\pi\delta(\mathbf r)$, so each component is $(2\pi/q)e^{-qs}$ with $q^2=\kappa^2+k_\parallel^2$.

Outside, $k_z^2=k^2-k_\parallel^2$. The face factor is the earlier one with $\kappa\to q$ and $k\to k_z$, and $q^2+k_z^2=k^2+\kappa^2$. Summing the flux,

$$\Gamma_{3D}(s)=\frac{\kappa}{2\pi}\int_0^k\frac{k_\parallel dk_\parallel}{2\pi}\,\frac{4\pi^2}{q^2}e^{-2qs}\,\frac{k_z}{m}\,\frac{4q^2}{k^2+\kappa^2}
=\frac{4\kappa}{m(k^2+\kappa^2)}\int_0^kk_\parallel k_z\,e^{-2qs}\,dk_\parallel .$$

Does the centre still win? Let angle brackets denote the average over $q$ with the weight of this integral. Then $\Gamma'=-2\langle q\rangle\Gamma$, $\Gamma''=4\langle q^2\rangle\Gamma$, and

$$\left(\frac1\Gamma\right)''=\frac{2\Gamma'^2-\Gamma\Gamma''}{\Gamma^3}=\frac{8\langle q\rangle^2-4\langle q^2\rangle}{\Gamma}.$$

Since $\kappa\le q\le\sqrt{k^2+\kappa^2}$, this is positive whenever $k^2<\kappa^2$, that is, for $E<V/2$. The total waiting time is then convex and symmetric, so its minimum is at the centre.

The prefactor changes a great deal. Replacing $e^{-2qs}$ by its largest value $e^{-2\kappa s}$, and using $\int_0^kk_\parallel k_zdk_\parallel=k^3/3$, gives the bound

$$\frac{\Gamma_{3D}}{\Gamma_{1D}}<\frac{k^2}{3\kappa^2}=\frac{E}{3(V-E)}=0.019 .$$

Numerical quadrature at the centre gives 0.016, or $6.6\times10^{-7}$ eV for each side. The slope between 3 and 4 nm is $1.01\kappa$. In the thick limit $k^2s/\kappa\gg1$, small $k_\parallel$ dominates, where $q\simeq\kappa+k_\parallel^2/2\kappa$, and the integral tends to $(k\kappa/2s)e^{-2\kappa s}$. The exponent is still halved, with an extra algebraic factor $1/s$. The example, with $k^2s/\kappa=0.31$ at the centre, is far from this limit.

With two spins and single occupancy, the central rate is $\tfrac23\Gamma_{3D}/\hbar=6.6\times10^8$ s$^{-1}$. The direct current density at 0 K, with states filled on the left and empty on the right from 0 to $U$, is

$$j=e\,\frac{m}{2\pi^2}\int_0^U(U-\epsilon_z)\,T_{\rm dir}(\epsilon_z)\,d\epsilon_z .$$

Here $\epsilon_z$ is the energy of motion across the barrier, and $U-\epsilon_z$ is the range left for transverse energy. The prefactor is the product of two spins, $1/2\pi$ for the channel flux and $m/2\pi$ for the transverse states. For flat, equal band edges the integral gives $8.3\times10^{-3}$ A/cm$^2$. Dividing $j/e$ by the trap rate, about $8\times10^7$ cm$^{-2}$ centred and aligned traps would carry as much current. Equal band edges are a simplification, since the bias that empties the right side also lowers its edge. With the right edge 0.20 eV lower, the current density becomes $1.3\times10^{-2}$ A/cm$^2$, the central rate $1.3\times10^9$ s$^{-1}$ and the equal-current density about $6.5\times10^7$ cm$^{-2}$. The point defect feels this asymmetry more than the one-dimensional well: its right width is 3.8 times the left, so for one spin the best position shifts by $-0.09$ nm and the peak rate rises by a factor 1.9.

## Beside a real junction

The parameters are rough values for a nonpolar n$^+$GaN/AlN/n$^+$GaN tunnel junction, with 1.90 eV standing for the mean height of the biased barrier. If the whole bias fell across the barrier, the field would be $0.20\ \text{V}/3.0\ \text{nm}=0.67$ MV/cm, about 7% of a rough breakdown field of 10 MV/cm. In a real junction part of the bias, roughly 40% in a Thomas–Fermi estimate with a Fermi energy of 0.20 eV and relative permittivities near 9 (somewhat less for an electrode mass of 0.30, about 45% for 0.20), drops in the doped GaN. The field is then lower, and the band edges bend near the faces, which the present model leaves out. On a polar crystal plane, polarization fields would invalidate the rectangular shape. The mass 0.30 is high for GaN; an electrode mass of 0.20, with the barrier mass held, raises the one-dimensional rate by a factor 1.19. It lowers the three-dimensional width, by a factor 0.84, because a lighter electrode offers fewer transverse states at the same energy. Besides the three-dimensional prefactor, the largest corrections among those estimated below come from replacing the single parabolic band in the gap and, if the coupled phonons are stiff, the rigid lattice.

For a level $D=V-E=1.80$ eV below the barrier edge and a gap $E_g$ of roughly 6 eV, a symmetric two-band estimate is $\kappa'=\kappa\sqrt{1-D/E_g}=3.15$ nm$^{-1}$. Through the exponential alone, the trap rate rises by $e^{(3.765-3.150)3.0}\approx6$. Both exponents shrink in the same proportion, so their ratio stays one half. The direct current gains the square of this factor, about 40, so the equal-current trap density rises about sixfold. A barrier mass 10% larger, as a measure of anisotropy, multiplies the trap exponential by 0.58.

Lattice relaxation can lower the trap rate. If capture displaces an oscillator, the squared overlap of its two ground states is $e^{-S}$, where $S$ is the Huang–Rhys factor. For a chosen $S=3$ this is 0.05. In the zero-phonon channel at low temperature it multiplies both widths, leaving the peak central and raising the equal-current trap density by a further factor of twenty. This factor applies only if the phonon energy exceeds the 0.10 eV between the level and each Fermi level. Many optical modes of GaN and AlN lie below that. For a mode between 0.05 and 0.10 eV the one-phonon channel is open, and the summed weight is $e^{-S}(1+S)=0.20$; for a soft mode of 0.02 eV it is about 0.8, and little of the reduction remains. Channels that emit phonons change the electron's energy, and the present symmetry argument does not cover them.

The bias also tilts the barrier. For a trap of fixed depth below the local barrier edge, the barrier is higher on the left of the trap and lower on the right. Integrating the local decay constant on each side, with equal prefactors, moves the best position by $-0.025$ nm and changes the peak rate by less than 1%; exact matching for the delta well, which includes the changed prefactors, gives $-0.028$ nm. Thermal escape over the barrier at 450 K, estimated as $e^{-D/k_BT}$ with the same prefactor as tunnelling, is only about $6\times10^{-16}$ times $e^{-\kappa d}$.

A real layer also has traps spread in energy and depth, and possibly chains of traps. The central maximum is a statement about one aligned level, compared at fixed energy and barrier shape.

Numbers in the example were calculated in double precision.
